# Why axial strain widens some zigzag nanotube gaps and narrows others: test program

```python
"""
Result under test: axial tension widens the gap of zigzag tubes (n,0) with
n = 3q+1 and narrows it for n = 3q+2, because the Dirac point moves the same
way in both families while the nearest quantization line lies on opposite sides.
Initial slope of the gap with strain:
    s*(3/2)*beta*t0*(1+nu) - beta*(1-3*nu)*gap0/4,  s = +1 (3q+1), -1 (3q+2)
Symbols: t0 hopping, beta its logarithmic decay with relative bond length,
nu Poisson ratio, strain = relative axial elongation, d0 bond length,
line index j = kx * circumference / (2 pi), integer on quantization lines.
Lengths inside the lattice routines are in units of d0; energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar, root

D0_NM, T0, BETA, NU = 0.142, 2.7, 3.0, 0.2
STRAIN, TEMP, FIELD_MV_CM, EPS_R, RHO = 0.01, 300.0, 0.5, 4.0, 0.08
A = np.sqrt(3.0)


def tube_gap(n, strain=0.0, beta=BETA, nu=NU, slide=0.0,
             misaligned=False, phase=0.0):
    """Gap from diagonalizing the whole tube cell of 4n atoms.
    slide: B sublattice displacement along -axis; phase: Bloch phase."""
    base = np.array([[0, 0], [0, 1], [A / 2, 1.5], [A / 2, 2.5]])
    pos = np.vstack([base + [i * A, 0] for i in range(n)])
    sub = np.tile([0, 1, 0, 1], n)
    circ = n * A
    dx = pos[None, :, 0] - pos[:, None, 0]
    dx = dx - circ * np.round(dx / circ)
    dsub = sub[None, :] - sub[:, None]
    ham = np.zeros((4 * n, 4 * n), complex)
    for cell in (-1, 0, 1):
        dy = pos[None, :, 1] - pos[:, None, 1] + 3.0 * cell
        bonded = np.abs(np.hypot(dx, dy) - 1.0) < 0.1
        length = np.hypot(dx * (1 - nu * strain),
                          dy * (1 + strain) - slide * dsub)
        hop = -T0 * np.exp(-beta * (length - 1.0))
        if misaligned:
            hop = hop * np.cos(2 * np.pi * dx / circ)
        ham += np.where(bonded, hop, 0.0) * np.exp(1j * phase * cell)
    energy = np.linalg.eigvalsh(ham)
    return energy[2 * n] - energy[2 * n - 1]


def hoppings(strain):
    """Axial and inclined hopping of the uniformly strained sheet."""
    inclined = np.hypot(A / 2 * (1 - NU * strain), 0.5 * (1 + strain))
    return (T0 * np.exp(-BETA * strain),
            T0 * np.exp(-BETA * (inclined - 1.0)))


def dirac_index(n, strain, other_valley=False):
    """Line index of the zero of the sheet's Bloch sum, by root search."""
    bonds = np.array([[0, 1], [A / 2, -0.5], [-A / 2, -0.5]])
    bonds = bonds * [1 - NU * strain, 1 + strain]
    hop = np.exp(-BETA * (np.linalg.norm(bonds, axis=1) - 1.0))

    def bloch(k):
        total = np.sum(hop * np.exp(1j * bonds @ k))
        return [total.real, total.imag]

    start = [2 * np.pi / (3 * A), 2 * np.pi / 3]
    if other_valley:
        start = [4 * np.pi / (3 * A), 0.0]
    k = root(bloch, start, tol=1e-12).x
    assert np.hypot(*bloch(k)) < 1e-9
    return k[0] * n * A * (1 - NU * strain) / (2 * np.pi)


def relaxed_slide(strain, rho):
    """Sublattice displacement minimizing stretching plus bending energy."""
    def energy(w):
        v = np.array([[0, 1 + strain - w],
                      [A / 2 * (1 - NU * strain), -(1 + strain) / 2 - w],
                      [-A / 2 * (1 - NU * strain), -(1 + strain) / 2 - w]])
        size = np.linalg.norm(v, axis=1)
        bend = sum((np.arccos(v[i] @ v[j] / size[i] / size[j])
                    - 2 * np.pi / 3) ** 2 for i, j in ((0, 1), (0, 2), (1, 2)))
        return 0.5 * np.sum((size - 1) ** 2) + rho * bend
    return minimize_scalar(energy, bounds=(-2 * strain, 2 * strain),
                           method="bounded", options={"xatol": 1e-10}).x


def slope_formula(n, gap0):
    family = 1 if n % 3 == 1 else -1
    return (family * 1.5 * BETA * T0 * (1 + NU)
            - BETA * (1 - 3 * NU) * gap0 / 4)


# Gap formula against full diagonalization, and position of the band edge
for n in (16, 17):
    for strain in (-0.01, 0.0, 0.01):
        t1, t2 = hoppings(strain)
        j = np.arange(n)
        formula = 2 * np.min(np.abs(t1 - 2 * t2 * np.abs(np.cos(np.pi * j / n))))
        scan = [tube_gap(n, strain, phase=p) for p in np.linspace(0, np.pi, 13)]
        assert np.argmin(scan) == 0
        assert abs(scan[0] - formula) < 1e-9

# Slope and its sign over many tubes of both families
for n in (7, 8, 10, 11, 13, 14, 16, 17, 19, 20):
    h = 1e-5
    slope = (tube_gap(n, h) - tube_gap(n, -h)) / (2 * h)
    assert abs(slope / slope_formula(n, tube_gap(n)) - 1) < 1e-4
    assert (slope > 0) == (n % 3 == 1)

# Dirac point displacement, and mirror symmetry of the two valleys
shift_rate = A * BETA * (1 + NU) / (4 * np.pi)
for n in (16, 17):
    h = 1e-4
    rate = (dirac_index(n, h) - dirac_index(n, -h)) / (2 * h)
    assert abs(rate / (n * shift_rate) - 1) < 1e-3
    assert abs(dirac_index(n, STRAIN) + dirac_index(n, STRAIN, True) - n) < 1e-7

# Gap proportional to distance from the nearest line; the error is of order 1/n
def distance_gap(n, strain):
    index = dirac_index(n, strain)
    return 2 * A * np.pi * T0 * abs(index - round(index)) / n


for n in (16, 17):
    for strain in (0.0, STRAIN):
        assert abs(distance_gap(n, strain) / tube_gap(n, strain) - 1) < 0.04
assert abs(distance_gap(100, 0.0) / tube_gap(100) - 1) < 0.005

# Controls: shape change alone, equal stretching, and a metallic tube
for n in (16, 17):
    assert abs(tube_gap(n, STRAIN, beta=0.0) - tube_gap(n)) < 1e-9
    ratio = tube_gap(n, STRAIN, nu=-1.0) / tube_gap(n)
    assert abs(ratio - np.exp(-BETA * STRAIN)) < 1e-9
assert tube_gap(15) < 1e-9
for strain in (-0.001, 0.001):
    opened = 1.5 * BETA * T0 * (1 + NU) * abs(strain)
    assert abs(tube_gap(15, strain) / opened - 1) < 0.02

# Strain limits of the rule
peak = minimize_scalar(lambda e: -tube_gap(16, e), bounds=(0.0, 0.04),
                       method="bounded", options={"xatol": 1e-7}).x
cos_sum = np.cos(5 * np.pi / 16) + np.cos(6 * np.pi / 16)
peak_formula = brentq(lambda e: hoppings(e)[0] / hoppings(e)[1] - cos_sum, 0, 0.04)
assert abs(peak - peak_formula) < 1e-5
closing = brentq(lambda e: dirac_index(17, e) - 6.0, 0.0, 0.08)
assert tube_gap(17, closing) < 1e-6

# Relaxation of the two sublattices: change of the bond contrast
for rho in (0.02, RHO, 0.3):
    e = 1e-3
    w = relaxed_slide(e, rho)
    axial = 1 + e - w
    inclined = np.hypot(A / 2 * (1 - NU * e), (1 + e) / 2 + w)
    contrast = (axial - inclined) / (0.75 * (1 + NU) * e)
    assert abs(contrast / (12 * rho / (1 + 6 * rho)) - 1) < 0.01
slide = relaxed_slide(STRAIN, RHO)

# Band-to-band tunnelling exponent: closed form against the complex band
field = FIELD_MV_CM * 0.1  # V/nm


def tunnel_exponent(n, strain):
    t1, t2 = hoppings(strain)
    t_line = 2 * t2 * np.cos(np.pi * round(n / 3) / n)
    half = abs(t1 - t_line)
    period = 1.5 * D0_NM * (1 + strain)

    def decay(energy):
        arg = 1 + (half ** 2 - energy ** 2) / (2 * t1 * t_line)
        return np.arccosh(max(arg, 1.0)) / period

    integral = 2 * quad(decay, -half, half)[0] / field
    hbar_v = period * np.sqrt(t1 * t_line)
    closed = np.pi * tube_gap(n, strain) ** 2 / (4 * field * hbar_v)
    assert abs(integral / closed - 1) < 0.005
    return closed


kt = const.k * TEMP / const.e
print(f"bond length {D0_NM:.3f} nm, hopping t0 {T0:.2f} eV")
print(f"decay beta {BETA:.1f}, Poisson ratio {NU:.2f} (no unit)")
print(f"axial strain {100 * STRAIN:.1f} %")
t1, t2 = hoppings(STRAIN)
print(f"strained hoppings: axial {t1:.4f} eV, inclined {t2:.4f} eV")
print(f"strained hopping ratio t1/t2 {t1 / t2:.4f}")
for n in (16, 17):
    diameter = n * A * D0_NM / np.pi
    line = round(n / 3)
    j0, j1 = dirac_index(n, 0.0), dirac_index(n, STRAIN)
    g0, g1, gm = tube_gap(n), tube_gap(n, STRAIN), tube_gap(n, -STRAIN)
    print(f"--- tube ({n},0): diameter {diameter:.3f} nm, nearest line j = {line}")
    print(f"Dirac index: unstrained {j0:.4f}, strained {j1:.4f}")
    print(f"linear estimate of index shift {n * shift_rate * STRAIN:.4f}")
    print(f"distance to line: {abs(j0 - line):.4f} -> {abs(j1 - line):.4f}")
    print(f"gap unstrained {g0:.4f} eV")
    print(f"gap in tension {g1:.4f} eV, change {1000 * (g1 - g0):+.1f} meV")
    print(f"gap in compression {gm:.4f} eV, change {1000 * (gm - g0):+.1f} meV")
    print(f"gap from distance: {distance_gap(n, 0.0):.4f} -> "
          f"{distance_gap(n, STRAIN):.4f} eV")
    print(f"initial slope {10 * slope_formula(n, g0):+.1f} meV per % strain")
    common = -BETA * (1 - 3 * NU) * g0 / 4
    print(f"common rescaling part {10 * common:+.2f} meV per % strain")
    gr = tube_gap(n, STRAIN, slide=slide)
    print(f"gap change with relaxed sublattices {1000 * (gr - g0):+.1f} meV")
    c0 = tube_gap(n, misaligned=True)
    c1 = tube_gap(n, STRAIN, misaligned=True)
    print(f"orbital tilt without end-on overlap: gap shift {1000 * (c0 - g0):+.1f} meV")
    print(f"strain change with misalignment {1000 * (c1 - c0):+.1f} meV")
    for change in (gr - g0, c1 - c0):
        assert (change > 0) == (n % 3 == 1)
    coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * diameter * 1e-9)
    print(f"Coulomb scale at one diameter {coulomb:.3f} eV")
    print(f"half-gap Boltzmann factor ratio {np.exp(-(g1 - g0) / (2 * kt)):.3g}")
    print(f"tunnelling exponent: {tunnel_exponent(n, 0.0):.2f} -> "
          f"{tunnel_exponent(n, STRAIN):.2f}")
print("--- limits and sizes")
print(f"(16,0) gap peaks at strain {100 * peak:.2f} %, "
      f"gap {tube_gap(16, peak):.4f} eV")
print(f"(17,0) gap closes at strain {100 * closing:.2f} %")
print(f"stiffness ratio rho {RHO:.2f}, contrast factor "
      f"{12 * RHO / (1 + 6 * RHO):.3f}")
print(f"sublattice displacement {1000 * slide * D0_NM:.3f} pm")
print(f"temperature {TEMP:.0f} K, thermal energy {1000 * kt:.2f} meV")
print(f"field {FIELD_MV_CM:.2f} MV/cm, relative permittivity {EPS_R:.1f}")
print("finished without a failed check")
```

Running it gives:

```
bond length 0.142 nm, hopping t0 2.70 eV
decay beta 3.0, Poisson ratio 0.20 (no unit)
axial strain 1.0 %
strained hoppings: axial 2.6202 eV, inclined 2.6918 eV
strained hopping ratio t1/t2 0.9734
--- tube (16,0): diameter 1.253 nm, nearest line j = 5
Dirac index: unstrained 5.3333, strained 5.4112
linear estimate of index shift 0.0794
distance to line: 0.3333 -> 0.4112
gap unstrained 0.6002 eV
gap in tension 0.7415 eV, change +141.4 meV
gap in compression 0.4535 eV, change -146.7 meV
gap from distance: 0.6122 -> 0.7552 eV
initial slope +144.0 meV per % strain
common rescaling part -1.80 meV per % strain
gap change with relaxed sublattices +89.1 meV
orbital tilt without end-on overlap: gap shift -115.3 meV
strain change with misalignment +141.7 meV
Coulomb scale at one diameter 0.287 eV
half-gap Boltzmann factor ratio 0.0649
tunnelling exponent: 9.33 -> 14.34
--- tube (17,0): diameter 1.331 nm, nearest line j = 6
Dirac index: unstrained 5.6667, strained 5.7494
linear estimate of index shift 0.0844
distance to line: 0.3333 -> 0.2506
gap unstrained 0.5860 eV
gap in tension 0.4410 eV, change -145.0 meV
gap in compression 0.7362 eV, change +150.2 meV
gap from distance: 0.5761 -> 0.4331 eV
initial slope -147.6 meV per % strain
common rescaling part -1.76 meV per % strain
gap change with relaxed sublattices -96.4 meV
orbital tilt without end-on overlap: gap shift +82.0 meV
strain change with misalignment -145.2 meV
Coulomb scale at one diameter 0.270 eV
half-gap Boltzmann factor ratio 16.5
tunnelling exponent: 9.93 -> 5.66
--- limits and sizes
(16,0) gap peaks at strain 2.37 %, gap 0.9268 eV
(17,0) gap closes at strain 4.28 %
stiffness ratio rho 0.08, contrast factor 0.649
sublattice displacement 0.299 pm
temperature 300 K, thermal energy 25.85 meV
field 0.50 MV/cm, relative permittivity 4.0
finished without a failed check
```
